# Why Even Satellites Vanish for Superlattices with Equal Layers

**Q.** I have grown a superlattice of two materials, A and B, with ten atomic planes of each per period. The X-ray scan along the growth axis shows the first and third satellites, but the second is missing. Where should I begin?

**A.** With one period. Let it hold $N_A$ planes of A followed by $N_B$ planes of B, all spaced $d$. There are $M=N_A+N_B$ planes, and the period is $\Lambda=Md$. A plane scatters with amplitude $f_A$ or $f_B$, in electrons per surface cell. I treat these amplitudes as constant over the satellites being compared.

I also assume kinematic scattering: each wave scatters once, and absorption and refraction are neglected. With $q$ the magnitude of the scattering vector, a plane at height $z$ contributes the phase factor $e^{iqz}$. If one period has amplitude $F(q)$, then $K$ identical periods give

$$F(q)\sum_{k=0}^{K-1}e^{iqk\Lambda}.$$

All terms of the sum equal one when $q=2\pi L/\Lambda$ with integer $L$. The intensity there is $K^2|F|^2$. Repetition fixes where satellites may appear, but a missing one must have $F=0$.

**Q.** My satellites are numbered from the strong central peak, not from $q=0$.

**A.** The central peak is where neighbouring planes differ in phase by $2\pi p$, with $p$ the order of the plane-spacing reflection. Write $L=pM+m$, where $m$ is your satellite number. Then

$$qd=\frac{2\pi L}{M}=2\pi p+\frac{2\pi m}{M}.$$

The part $2\pi p$ has no effect on the phase factors of equally spaced planes. Apart from a common phase, which drops out of the intensity,

$$F_m=f_A\sum_{j=0}^{N_A-1}w^j+f_B\sum_{j=N_A}^{M-1}w^j,\qquad w=e^{2\pi im/M}.$$

**Q.** How do I get the satellite strength from this?

**A.** Call the two sums $S_A$ and $S_B$. If $m$ is not a multiple of $M$, then $w\ne1$, and the geometric sum over the whole period is

$$S_A+S_B=\frac{1-w^M}{1-w}=0,$$

because $w^M=e^{2\pi im}=1$. A uniform crystal has no satellites, as it should. Substituting $S_B=-S_A$ gives

$$F_m=(f_A-f_B)S_A=(f_A-f_B)\frac{1-w^{N_A}}{1-w}.$$

For any real $\theta$,

$$1-e^{i\theta}=-2i\,e^{i\theta/2}\sin(\theta/2),$$

so its modulus is $2|\sin(\theta/2)|$. Using this above and below,

$$|F_m|=|f_A-f_B|\left|\frac{\sin(\pi mN_A/M)}{\sin(\pi m/M)}\right|.$$

The contrast $f_A-f_B$ sets the scale and the layer fraction $N_A/M$ sets the pattern. Without contrast there are no satellites at all, so I take $f_A\ne f_B$ from here on.

**Q.** And for my equal layers?

**A.** Put $N_A=N_B=N$ and $M=2N$. The numerator becomes $|\sin(\pi m/2)|$, which is zero for even $m$ and one for odd $m$. The denominator is nonzero as long as $m$ is not a multiple of $M$. Hence every even satellite with $0<|m|<M$ vanishes, and every odd one has

$$|F_m|=\frac{|f_A-f_B|}{|\sin(\pi m/2N)|}.$$

**Q.** Does the second order vanish because layer A cancels layer B?

**A.** No. Draw the contributions of successive planes in one layer as arrows in the complex plane. Each is turned by $2\pi m/M=\pi m/N$ from the one before. Over $N$ planes the total turn is $\pi m$, or $m/2$ full turns. For even $m$ this is a whole number of turns, so the arrows close and the layer's sum is zero. Layer A cancels within itself, and so does layer B. Their different scattering amplitudes cannot spoil the result, because each multiplies zero.

For odd $m$ the arrows end half a turn short of closure. The second layer's sum is the first multiplied by $e^{i\pi m}=-1$, so the two layers subtract and leave the contrast.

**Q.** Could you put numbers on it?

**A.** Take round parameters in the rough regime of a GaAs/AlAs superlattice measured at the 004 reflection with copper K-alpha X-rays: $d=0.283$ nm, $p=2$, wavelength $\lambda=0.154$ nm, $f_A=42$ and $f_B=30$. Each model plane stands for a cation plane together with its arsenic plane. The period is $20\times0.283=5.66$ nm.

With $\theta$ the angle between the beam and the planes, $q=4\pi\sin\theta/\lambda$. Equating this to $2\pi L/\Lambda$ gives $\sin\theta=\lambda L/(2\Lambda)$. The central peak has $L=40$ and lies at $2\theta=65.94^\circ$. Satellites $+1$ and $+2$ belong at $67.80^\circ$ and $69.69^\circ$.

The first satellite has $|F_1|=12/\sin(\pi/20)=76.7$ electrons. The third has 26.4 and the fifth 17.0, while the second and fourth are zero. The central peak has $10\times42+10\times30=720$ electrons.

**Q.** What happens if the layers are unequal? Do all the even orders return?

**A.** Not necessarily. A satellite vanishes when $mN_A/M$ is an integer. Reduce the layer fraction to lowest terms, $N_A/M=a/b$. Since $a$ and $b$ have no common factor, $ma/b$ is an integer if and only if $b$ divides $m$. The missing satellites are therefore the multiples of $b$, leaving aside multiples of $M$, which are main peaks.

Both layers are present, so $0<a/b<1$ and $b$ cannot be 1. If $b=2$, then $a=1$ and the layers are equal. Unequal layers therefore have $b\ge3$, which does not divide 2. The second order returns for every unequal pair, but a higher even order may still be absent.

| Planes A/B | $b$ | $\lvert F_1\rvert$ | $\lvert F_2\rvert$ | $\lvert F_4\rvert$ | $\lvert F_5\rvert$ | $\lvert F_{10}\rvert$ |
|---|---:|---:|---:|---:|---:|---:|
| 9/11 | 20 | 75.8 | 12.0 | 12.0 | 12.0 | 12.0 |
| 8/12 | 5 | 73.0 | 22.8 | 19.4 | 0 | 0 |
| 5/15 | 4 | 54.2 | 38.8 | 0 | 12.0 | 12.0 |

The amplitudes are in electrons. The 8/12 stack has its second and fourth orders but lacks its tenth. The 5/15 stack lacks its fourth. If $b=M$, as for 9/11, no satellite in the range $0<|m|<M$ is missing.

**Q.** Why does the number 12 keep appearing in the 9/11 row?

**A.** Start from the 10/10 stack and turn one A plane at the boundary into B. The amplitude changes by $f_B-f_A$ times a phase factor. At even nonzero order the starting amplitude was zero, so the new one has modulus $|f_A-f_B|=12$, whatever the even order. One misplaced plane has nothing to hide behind.

The fifth order has a different reason. For odd $m$,

$$\left|\sin\frac{9\pi m}{20}\right|=\left|\sin\left(\frac{\pi m}{2}-\frac{\pi m}{20}\right)\right|=\left|\cos\frac{\pi m}{20}\right|,$$

so $|F_m|=12\,|\cot(\pi m/20)|$. At $m=5$ the cotangent is one. Among the odd orders from 1 to 9, only the fifth has this value.

**Q.** Can I use the second satellite to measure the imbalance?

**A.** In this model, yes. Let $\alpha=N_A/M$ and divide the amplitude formula for $m=2$ by that for $m=1$. Using $\sin2x=2\sin x\cos x$ in numerator and denominator,

$$\frac{|F_2|}{|F_1|}=\left|\frac{\sin2\pi\alpha}{\sin\pi\alpha}\,\frac{\sin(\pi/M)}{\sin(2\pi/M)}\right|=\frac{|\cos\pi\alpha|}{\cos(\pi/M)},\qquad M>2.$$

For 9/11 the squared ratio is $(12.0/75.8)^2$, about 2.5%. Measured intensities must first be corrected for the angular dependence of geometry, polarisation and plane amplitudes.

The ratio does not tell you which layer is thicker, because replacing $\alpha$ by $1-\alpha$ changes only the sign of the cosine.

For many planes at fixed $\alpha$ and $m$, $\sin(\pi m/M)\simeq\pi m/M$, and

$$|F_m|\simeq M|f_A-f_B|\frac{|\sin\pi m\alpha|}{\pi|m|}.$$

Divided by $M$, these are the moduli of the Fourier coefficients of a rectangular wave. At equal thickness its odd amplitudes fall as $1/|m|$.

**Q.** My interfaces are not perfectly abrupt. Should that alone bring back the second order?

**A.** No. Let $f_j$ be the amplitude of plane $j$ in a period of $2N$ equally spaced planes, and pair each plane with the one half a period later. Since $w^N=e^{i\pi m}$,

$$F_m=\sum_{j=0}^{N-1}\left(f_j+e^{i\pi m}f_{j+N}\right)w^j.$$

For even $m$ the bracket is $f_j+f_{j+N}$. Suppose this equals the same constant $2\bar f$ for every pair. Then $F_m=2\bar f\sum_{j=0}^{N-1}w^j=0$, because $w^N=1$ and $w\ne1$. The abrupt equal-layer profile has this property, with $2\bar f=f_A+f_B$, but so do many smooth profiles.

Now let intermixing replace $f_j$ by $\sum_k c_kf_{j-k}$, with the same weights $c_k$ everywhere and $\sum_kc_k=1$. The new pair sum is

$$\sum_kc_k\left(f_{j-k}+f_{j+N-k}\right)=2\bar f\sum_kc_k=2\bar f.$$

The even orders stay absent, even if the weights are lopsided. Abruptness is sufficient, but it is not necessary.

**Q.** What if one interface is sharper than the other?

**A.** Then the pairing generally fails. At the A-to-B interface, let the last A plane become three-quarters A and one-quarter B, and the first B plane the reverse. Leave the other interface abrupt. The first plane loses $12/4=3$ electrons and the second gains 3. Adjacent phase factors differ by $|w-1|=2\sin(\pi m/20)$ for these low positive orders, so

$$|F_2|=3\times2\sin(\pi/10)=1.85\ \text{electrons}.$$

The resulting second-to-first intensity ratio is about 0.06%. This grading leaves a much weaker signal than the 2.5% of the 9/11 stack.

**Q.** You have kept insisting on identical plane spacings. Why?

**A.** Because the phase across a layer depends on its thickness, not just its number of planes. Let the spacings be $d_A$ and $d_B$, the thicknesses $t_A=N_Ad_A$ and $t_B=N_Bd_B$, and $\Lambda=t_A+t_B$. I put each plane at the centre of a slab as thick as its own spacing. The gap across an interface is then the mean of the two spacings.

Layer A contributes

$$f_Ae^{iqd_A/2}\frac{1-e^{iqt_A}}{1-e^{iqd_A}}
=\frac{i f_A}{2\sin(qd_A/2)}\left(1-e^{iqt_A}\right),$$

where I used the earlier identity for $1-e^{i\theta}$ in the denominator. Layer B begins at $t_A$, so it has the extra phase $e^{iqt_A}$. At a satellite $q(t_A+t_B)=2\pi L$, and therefore

$$e^{iqt_A}\left(1-e^{iqt_B}\right)=e^{iqt_A}-1.$$

This is minus the factor for A. Adding the layers and taking the modulus,

$$|F|=\left|\sin\frac{qt_A}{2}\right|
\left|\frac{f_A}{\sin(qd_A/2)}-\frac{f_B}{\sin(qd_B/2)}\right|.$$

If a denominator vanishes, that layer's planes scatter in phase and its sum must be taken directly.

**Q.** Would equal thicknesses still remove the even satellites?

**A.** They remove even $L$, apart from those special denominators, because $qt_A/2=\pi L/2$. But you number satellites by $m=L-pM$. With equal plane numbers and identical spacings, $pM=2pN$ is even, so $L$ and $m$ have the same parity. With different spacings this link can break.

Take ten A planes spaced 1.1 units and eleven B planes spaced 1.0 unit. Both layers are 11 units thick, but $M=21$. For $p=1$, satellite $m=-3$ has $L=18$ and vanishes. Satellite $m=-2$ has $L=19$ and survives: the first factor is one, and the bracket is $42/\sin(\pi/20)-30/\sin(3\pi/22)$, which is positive because the first numerator is larger and its sine smaller. Equal thickness alone does not guarantee which of your numbered satellites vanish.

**Q.** My layers have equal plane numbers but slightly different spacings. How large is the effect?

**A.** Take $d_A=0.2826$ nm and $d_B=0.2834$ nm, a difference of about 0.3%, keeping the mean at 0.2830 nm. Write $d_A=d(1-\epsilon)$ and $d_B=d(1+\epsilon)$, so $\epsilon=0.0004/0.2830=0.00141$. With $\delta=\pi L\epsilon/M$, the two half-phases are $\pi L/M-\delta$ and $\pi L/M+\delta$.

For even $m$ the first factor in $|F|$ becomes $|\sin N\delta|$. Set $s=\sin(\pi m/M)$ and $c=\cos(\pi m/M)$. Since $p=2$, the extra phase $\pi p$ leaves the sines unchanged. To first order in $\delta$, $1/\sin(x\mp\delta)\simeq1/\sin x\pm\delta\cos x/\sin^2x$, so the bracket is

$$\frac{f_A-f_B}{s}+\delta(f_A+f_B)\frac{c}{s^2}.$$

For $m=+2$, $L=42$ and $\delta=0.0093$. The bracket is about $38.8+6.7=45.5$, and $\sin(10\delta)=0.093$, giving 4.2 electrons. For $m=-2$ the first term changes sign but the second does not, and the full formula gives 2.8 electrons.

The same interference makes the first satellites very unequal: 103.1 electrons at $m=+1$ and 51.5 at $m=-1$. On each side, the second-to-first intensity ratio is 0.17% for positive orders and 0.29% for negative ones.

**Q.** So a weak second satellite does not prove that I miscounted planes?

**A.** It does not. In the uniform-spacing model, moving one plane from A to B (9/11) gives 2.5%, well above these strain values. One extra plane in one layer (10/11 or 11/10, $M=21$) gives only $[\cos(10\pi/21)/\cos(\pi/21)]^2=0.57\%$. The two effects add as amplitudes, so you cannot subtract their percentages: with the strained spacings above, an 11/10 stack gives 0.05% for positive orders and 2.4% for negative ones. Compare both sides of the central peak with a model containing strain and imbalance together.

**Q.** What about random thickness errors?

**A.** Let each boundary move independently by $-1$, 0 or $+1$ plane about its ideal position, with probabilities $1/4$, $1/2$ and $1/4$. The mean profile is the abrupt one smoothed by a common set of weights, so its even amplitudes are zero. The fluctuations still scatter.

A shift changes the amplitude by one contrast, $\Delta=f_A-f_B$, in modulus. Its mean square per boundary is $\Delta^2/2$. Shifts of $+1$ and $-1$ act on adjacent planes with opposite signs, so the mean change has squared modulus

$$\left(\frac{\Delta}{4}\right)^2|1-w^{-1}|^2=\frac{\Delta^2}{4}\sin^2\frac{\pi m}{M}.$$

Subtract this from $\Delta^2/2$ and count two boundaries per period. At $m=2$ the variance is $0.952\times144=137$ electrons squared. It grows as $K$, whereas the first satellite grows as $K^2$. Smoothing multiplies the first amplitude by $\tfrac12+\tfrac12\cos(2\pi/20)=0.976$, giving 74.8 electrons. For 60 periods,

$$\frac{137}{60\times74.8^2}\simeq0.04\%.$$

This is a diffuse background, not a sharp satellite.

The estimate assumes that boundaries scatter about fixed ideal positions. If an error in one layer's thickness instead shifts everything grown after it, the errors accumulate. With the same probabilities applied to each layer's thickness, the first satellite's peak intensity over 60 periods falls to a little under half its perfect value, and higher odd orders broaden more. The second order still gains no sharp peak.

**Q.** Could multiple scattering or the finite stack fill the gap?

**A.** Sixty periods make a stack 340 nm thick. Its ends produce fringes beside the exact satellite position. The mean plane amplitude is 36, and a finite geometric sum of such planes cannot exceed $36/\sin(\pi m/M)$ in modulus. Near $m=2$ this is about 120 electrons. The planes also depart from the mean by $\pm6$, with the sign alternating from layer to layer. Summing each part as a geometric series over the whole stack, at a non-integer order $m$, gives the ratio of this second part to the first as

$$\frac{6}{36}\left|\frac{1-w^N}{1+w^N}\right|=\frac{1}{6}\left|\tan\frac{\pi m}{2}\right|,$$

which is below 3% within 0.1 order of $m=2$. The mean part therefore sets the fringes. The first satellite has $60\times76.7$ electrons, so the fringe intensity is at most about 0.07% of that peak. Summing all planes numerically within 0.1 order of $m=2$ gives a largest fringe of 0.07%.

To include repeated scattering, give each plane a reflection amplitude $r$ and a transmission amplitude $t$. If everything below has reflectivity amplitude $R$, the waves bouncing between them form a geometric series, and adding the plane gives

$$R'=r+\frac{t^2e^{iqd}R}{1-re^{iqd}R}.$$

I took $r=-i\sin g\,e^{-ig_0}$ and $t=\cos g\,e^{-ig_0}$, so that $|r|^2+|t|^2=1$. Here $g=\lambda r_ef/(a\sin\theta)$ is the thin-sheet scattering strength, $r_e$ the classical electron radius and $a=0.16$ nm² the surface cell. The refraction phase $g_0$ uses forward amplitudes of 64 and 46 electrons in place of $f$.

Applied plane by plane to a free-standing stack, this leaves the largest fringe at 0.07%. For X-rays with their electric field parallel to the planes, the central peak reflects 4.5% of the intensity, about 3% less than single scattering predicts. The kinematic description is therefore good here, but a much thicker stack would need this recursion.

**Q.** How close is all this to a real GaAs/AlAs sample?

**A.** The spacings, wavelength and contrast are rough typical values. One assumption that is clearly broken is identical spacing: AlAs grown coherently on GaAs has the larger vertical spacing, by roughly the 0.3% used above. In the model, that moves the second-order amplitude from zero to about 3 or 4 electrons. Absorption, with a coefficient rounded up to $4\times10^{-5}$ nm⁻¹, removes $1-\exp(-2\times4\times10^{-5}\times340/0.544)$, about 5%, of a beam travelling to the bottom and back. I left it out of the satellite amplitudes, together with substrate interference and instrumental broadening. Substrate interference matters most for signals as weak as the second-order ones here, while instrumental broadening lowers and widens every sharp satellite.

**Q.** And if I see no second satellite at all?

**A.** First compare your detection limit with the strengths above. For abrupt layers with identical spacings, nonzero contrast and $M>2$, a true zero at $m=2$ means equal plane numbers, since it requires $b=2$. For an unknown graded profile it says less: one Fourier coefficient is zero, and many profiles share that property. With unequal spacings, an average imbalance of a fraction of a plane can nearly cancel the strain contribution on one side of the central peak, so check both $m=+2$ and $m=-2$.
